# How do the line integral, the dipole far field and the $R\ln R$ energy of a dislocation loop follow from one another?

**Question.** I have a dislocation loop in an infinite linear elastic crystal and Volterra's picture of it: cut a surface bounded by the loop, shift the two faces by $\mathbf b$, weld. The surface is arbitrary, so the stress should depend on the loop alone. How do I turn the surface integral into Mura's line integral? Where does the surface survive in the displacement? What does the loop look like from far away, and how does its self-energy grow with its radius for prismatic and for glide loops? I would like to apply the result to Frank loops in silicon.

---

**Answer.** The plan is to write the displacement as a surface integral, move its gradient to the rim with Stokes' theorem, and then use the same fields for the far field and the energy.

## 1. Premises and conventions

- The medium is infinite, homogeneous and linear elastic. The stiffness $C_{ijkl}$ is positive definite and has the symmetries $C_{ijkl}=C_{jikl}=C_{klij}$. Strains are small, there are no body forces, and the fields vanish at infinity.
- Repeated indices are summed, and a comma denotes a derivative with respect to the argument.
- The Green tensor $G_{ij}(\mathbf x)=G_{ji}(\mathbf x)$ is the displacement along $i$ due to a unit point force along $j$ at the origin:
$$C_{mnpq}\,G_{pi,qn}(\mathbf x)=-\delta_{mi}\,\delta(\mathbf x).\tag{1}$$
- $S$ is a surface bounded by the loop $L$, with oriented element $dS_n$ pointing from its negative to its positive side. The jump is $\mathbf u^+-\mathbf u^-=\mathbf b$. For a flat loop with $\mathbf b$ along the normal, this is an inserted layer.
- $L$ is traversed clockwise as seen by an observer toward whom the normal points. A right-handed closed circuit around $L$ that crosses $S$ once, from the positive to the negative side, then gives $\oint\beta_{ji}\,dx_j=b_i$.

The elastic distortion $\beta_{ji}$ is the gradient $\partial_j u_i$ without the singular contribution of the jump:
$$\partial_j u_i=\beta_{ji}+b_i\,\delta_j(S),\qquad \delta_j(S;\mathbf x)=\int_S\delta(\mathbf x-\mathbf x')\,dS'_j.\tag{2}$$
The stress is $\sigma_{pq}=C_{pqmn}\beta_{nm}$.

## 2. Displacement as a surface integral

Inserting (2) into $\partial_q\sigma_{pq}=0$ gives
$$C_{pqmn}\,\partial_q\partial_n u_m=C_{pqmn}\,b_m\,\partial_q\delta_n(S).$$
This is the equilibrium equation of a continuous body under the force density $f_p=-C_{pqmn}b_m\partial_q\delta_n(S)$. Hence $u_i=\int G_{ip}(\mathbf x-\mathbf x')f_p(\mathbf x')\,d^3x'$. Integrating by parts moves the derivative onto $G$. Since $\partial'_qG_{ip}(\mathbf x-\mathbf x')=-G_{ip,q}(\mathbf x-\mathbf x')$, the result is Volterra's formula
$$u_i(\mathbf x)=-C_{pqmn}b_m\int_S G_{ip,q}(\mathbf x-\mathbf x')\,dS'_n.\tag{3}$$

## 3. Mura's line integral

For a function $\varphi$, Stokes' theorem with the clockwise sense of $L$ reads $\oint_L\varphi\,dl_h=-\int_S\epsilon_{hab}\,\partial'_b\varphi\,dS'_a$. Multiply by $\epsilon_{jnh}$ and use $\epsilon_{jnh}\epsilon_{hab}=\delta_{ja}\delta_{nb}-\delta_{jb}\delta_{na}$. If $\varphi$ depends on $\mathbf x-\mathbf x'$, then $\partial'=-\partial$, and
$$\epsilon_{jnh}\oint_L\varphi\,dl'_h=\int_S\left(\partial_n\varphi\,dS'_j-\partial_j\varphi\,dS'_n\right).\tag{4}$$

Differentiate (3) and apply (4) with $\varphi=G_{ip,q}$:
$$\partial_ju_i=-C_{pqmn}b_m\int_SG_{ip,qj}\,dS'_n
=C_{pqmn}b_m\left[\epsilon_{jnh}\oint_LG_{ip,q}\,dl'_h-\int_SG_{ip,qn}\,dS'_j\right].$$
In the last term the symmetries of $C$ and $G$ allow the use of (1), $C_{pqmn}G_{ip,qn}=-\delta_{im}\delta(\mathbf x-\mathbf x')$. That term therefore equals $+b_i\,\delta_j(S)$, which is precisely the singular part in (2). It cancels, and
$$\boxed{\;\beta_{ji}(\mathbf x)=\epsilon_{jnh}\,C_{pqmn}\,b_m\oint_LG_{ip,q}(\mathbf x-\mathbf x')\,dl'_h\;}\tag{5}$$

No surface remains. Two cuts with the same rim, the same $\mathbf b$ and the same orientation give the same distortion and the same stress.

## 4. Where the cut survives: the solid angle

The displacement does depend on the cut. To see how, take an isotropic medium with shear modulus $\mu$ and Poisson ratio $\nu$. With $r=|\mathbf x-\mathbf x'|$, Kelvin's solution is
$$G_{ij}=\frac1{8\pi\mu}\left[\delta_{ij}\nabla^2r-\frac{r_{,ij}}{2(1-\nu)}\right],\qquad \nabla^2r=\frac2r.\tag{6}$$

Let $K_{imn}=C_{pqmn}G_{ip,q}=\lambda\delta_{mn}G_{ip,p}+\mu(G_{im,n}+G_{in,m})$ with $\lambda=2\mu\nu/(1-2\nu)$. Equation (6) gives $\lambda G_{ip,p}=\dfrac{\nu}{8\pi(1-\nu)}\nabla^2r_{,i}$. Writing $\nu/(1-\nu)=1/(1-\nu)-1$ then leads to
$$K_{imn}=\frac1{8\pi}\left[\delta_{im}\nabla^2r_{,n}+\left(\delta_{in}\nabla^2r_{,m}-\delta_{mn}\nabla^2r_{,i}\right)+\frac{\delta_{mn}\nabla^2r_{,i}-r_{,imn}}{1-\nu}\right].\tag{7}$$

Insert this into $u_i=-b_m\int_SK_{imn}\,dS'_n$ and take the three groups in turn.

1. The first gives $b_i\Omega/4\pi$ with the signed solid angle
$$\Omega(\mathbf x)=\int_S\frac{(\mathbf x-\mathbf x')\cdot d\mathbf S'}{r^3}.$$
2. The second is $-\dfrac{b_m}{4\pi}\displaystyle\int_S\left(\partial_m\frac1r\,dS'_i-\partial_i\frac1r\,dS'_m\right)$. By (4) it equals $-\dfrac1{4\pi}\epsilon_{imh}b_m\displaystyle\oint_L\frac{dl'_h}r$.
3. In the third, $\nabla^2r_{,i}=\partial_nr_{,in}$, so (4) applies again and gives $-\dfrac{1}{8\pi(1-\nu)}\epsilon_{mnh}b_m\displaystyle\oint_Lr_{,in}\,dl'_h$.

With $\hat{\mathbf r}=(\mathbf x-\mathbf x')/r=\nabla r$, the sum is Burgers' formula
$$\mathbf u=\frac{\mathbf b\,\Omega}{4\pi}-\frac1{4\pi}\oint_L\frac{\mathbf b\times d\mathbf l'}r-\frac1{8\pi(1-\nu)}\nabla\oint_L(\mathbf b\times\hat{\mathbf r})\cdot d\mathbf l'.\tag{8}$$

The cut enters through $\Omega$ alone. Two cuts with a common rim and no other common points form a closed surface. Its solid angle has magnitude $4\pi$ inside and is zero outside. Changing the cut thus shifts the enclosed region by $\pm\mathbf b$ as a rigid body, which leaves the distortion there unchanged. Across $S$ itself $\Omega$ jumps by $4\pi$, which restores the prescribed jump $\mathbf b$.

## 5. Far field: an elastic dipole

Return to general anisotropy. Put the origin on a bounded cut and let $|\mathbf x|$ be much larger than the extent of $S$. Off the cut, the distortion is the gradient of (3). Expand $G_{ip,qj}(\mathbf x-\mathbf x')$ in powers of $\mathbf x'$ and keep the first term:
$$\beta_{ji}(\mathbf x)\simeq-P_{pq}\,G_{ip,qj}(\mathbf x),\qquad
\boxed{\;P_{jk}=C_{jkmn}\,b_m\,A_n\;},\qquad A_n=\int_SdS_n.\tag{9}$$

The vector area is fixed by the rim, $\mathbf A=-\tfrac12\oint_L\mathbf x\times d\mathbf l$, with the minus sign due to the clockwise sense. The dipole tensor $P_{jk}$ therefore does not depend on the cut either.

Equation (1) makes $G$ homogeneous of degree $-1$ in $\mathbf x$, because $\delta(\mathbf x)$ has degree $-3$ and two derivatives lower the degree by two. The second derivatives in (9) have degree $-3$, so **the dipole stress falls as $1/r^3$**. The next term of the expansion carries one more derivative and falls as $1/r^4$.

## 6. Traction in the plane of a flat loop

The energy requires the traction on the cut. Take the isotropic medium, a flat $S$ in the plane $z=0$ and the normal along $+z$. Define
$$\phi(\mathbf x)=\int_Sr\,dS',\qquad \psi=\nabla^2\phi=2\int_S\frac{dS'}r,\qquad \chi(x,y)=\int_S\frac{dS'}r\bigg|_{z=0}.$$

Let $\Delta_2=\partial_x^2+\partial_y^2$. Three relations hold as $z\to0$ from either side, away from the rim:

- $\psi=2\chi$, by definition;
- $\partial_z^2\psi=-2\Delta_2\chi$, because $1/r$ is harmonic off the cut;
- $\partial_z^2\phi=\psi-\Delta_2\phi=2\chi-\chi=\chi$, because in the plane $\Delta_2r=1/r$.

**Prismatic loop, $\mathbf b=b\hat{\mathbf z}$.** From (7),
$$u_i=-\frac b{8\pi}\left[\frac{\nu}{1-\nu}\partial_i\psi+2\delta_{iz}\partial_z\psi-\frac{\partial_i\partial_z^2\phi}{1-\nu}\right].$$
Its divergence is $-\dfrac{b}{8\pi}\dfrac{1-2\nu}{1-\nu}\partial_z^2\psi$. Using this in $\sigma_{zz}=\lambda\nabla\cdot\mathbf u+2\mu\,\partial_zu_z$ gives
$$\sigma_{zz}=-\frac{\mu b}{4\pi(1-\nu)}\left[2\partial_z^2\psi-\partial_z^4\phi\right].$$
Since $\partial_z^4\phi=\partial_z^2\psi-\Delta_2\partial_z^2\phi$, the bracket is $\partial_z^2\psi+\Delta_2\partial_z^2\phi$, which tends to $-\Delta_2\chi$. Hence
$$\sigma_{zz}\big|_{z=0}=\frac{\mu b}{4\pi(1-\nu)}\,\Delta_2\chi.\tag{10}$$

**Glide loop, $\mathbf b=b\hat{\mathbf x}$.** The same kernel gives
$$u_x=-\frac b{8\pi}\left[\partial_z\psi-\frac{\partial_x^2\partial_z\phi}{1-\nu}\right],\qquad
u_z=-\frac b{8\pi}\left[\partial_x\psi-\frac{\partial_x\partial_z^2\phi}{1-\nu}\right].$$
With $\sigma_{xz}=\mu(\partial_zu_x+\partial_xu_z)$ and the three relations,
$$\sigma_{xz}\big|_{z=0}=\frac{\mu b}{4\pi}\left[\partial_y^2\chi+\frac{\partial_x^2\chi}{1-\nu}\right].\tag{11}$$

Outside a prismatic loop, (10) also shows the dipole law. Far away $\chi\simeq A/r$, and $\Delta_2(1/r)=1/r^3$, so
$$\sigma_{zz}\simeq\frac{\mu bA}{4\pi(1-\nu)\,r^3}\qquad\text{in the loop plane}.\tag{12}$$

## 7. Energy as a double line integral

Build the jump up slowly from zero to $\mathbf b$. The stress grows in proportion. The body on the positive side of the cut has outward normal $-\hat{\mathbf z}$ there, the other has $+\hat{\mathbf z}$. The work per area done on the two faces is therefore $-\tfrac12b_i\sigma_{iz}$.

The traction diverges at the rim, so a core must be excluded. For a circular loop of radius $R$, define $W$ as this work on the disc $S_0$ of radius $R'=R-r_0$, where $r_0$ is the core radius:
$$W=-\tfrac12\int_{S_0}b_i\,\sigma_{iz}\,dS.$$

Let $\mathbf N$ be the outward normal of a circle within the plane. The divergence theorem in two dimensions, applied first to $S_0$ and then to $S$, gives for $a,c\in\{x,y\}$
$$\int_{S_0}\partial_a\partial_c\chi\,dS=\oint_{L_0}N_a\,\partial_c\chi\,dl=-\oint_{L_0}\oint_L\frac{N_aN'_c}{r}\,dl'\,dl.$$
In the second application the singular point $\mathbf x'=\mathbf x$ is cut out by a small disc. Its rim contributes $\oint N'_c\,dl'/r=0$ by symmetry.

Define $J=\oint_{L_0}\oint_L\mathbf N\cdot\mathbf N'\,dl'\,dl/r$. For concentric circles the $xx$ and $yy$ parts are equal by rotation, each $J/2$. Equations (10) and (11) then yield
$$W_{\rm prism}=\frac{\mu b^2}{8\pi(1-\nu)}\,J,\qquad
W_{\rm glide}=\frac{\mu b^2}{16\pi}\,\frac{2-\nu}{1-\nu}\,J.\tag{13}$$

## 8. The logarithm

With $\theta$ the angle between the two points, $\mathbf N\cdot\mathbf N'=\cos\theta$ and $r^2=r_0^2+4RR'\sin^2(\theta/2)$. Put $s=\theta/2$ and $\varepsilon=r_0/(2\sqrt{RR'})$:
$$J=4\pi\sqrt{RR'}\int_0^{\pi/2}\frac{1-2\sin^2s}{\sqrt{\varepsilon^2+\sin^2s}}\,ds.\tag{14}$$

Let $r_0/R\to0$. The part with $-2\sin^2s$ tends to $-2\int_0^{\pi/2}\sin s\,ds=-2$. Split the first term of the numerator as $1=\cos s+(1-\cos s)$:

- $\displaystyle\int_0^{\pi/2}\frac{\cos s\,ds}{\sqrt{\varepsilon^2+\sin^2s}}=\operatorname{arsinh}\frac1\varepsilon\to\ln\frac2\varepsilon$;
- $\displaystyle\int_0^{\pi/2}\frac{1-\cos s}{\sqrt{\varepsilon^2+\sin^2s}}\,ds\to\int_0^{\pi/2}\tan\frac s2\,ds=\ln2$.

Since $\varepsilon\to r_0/(2R)$, the integral behaves as $\ln(8R/r_0)-2$, and $J\simeq4\pi R\left[\ln(8R/r_0)-2\right]$. Therefore
$$\boxed{\;W_{\rm prism}\simeq\frac{\mu b^2R}{2(1-\nu)}\left[\ln\frac{8R}{r_0}-2\right],\qquad
W_{\rm glide}\simeq\frac{\mu b^2R\,(2-\nu)}{4(1-\nu)}\left[\ln\frac{8R}{r_0}-2\right]\;}\tag{15}$$

To leading logarithm each bracket is $\ln(R/r_0)$. Rescaling the core radius by a fixed factor adds a constant to the bracket and leaves the coefficient of the logarithm unchanged. For equal $b$, $R$ and $r_0$, (13) gives $W_{\rm glide}/W_{\rm prism}=1-\nu/2$.

## 9. Illustration: a Frank loop in silicon

A Frank loop lies on an octahedral plane, whose normal is a body diagonal of the cubic cell, with $\mathbf b$ along that normal, so it is prismatic. Take the interstitial case, an inserted layer. The compiled stiffnesses of Si (Oses 2018, temperature not stated) are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa. The loop is a model with assumed values: Burgers vector $b=$ 0.3 nm, radius $R=$ 20 nm and core radius $r_0=$ 0.3 nm. The energy of the stacking fault inside the loop is not part of $W$.

**Dipole, with cubic anisotropy.** For $\mathbf b$ and $\mathbf A$ along the body diagonal $\hat{\mathbf x}+\hat{\mathbf y}+\hat{\mathbf z}$, every component of $b_mA_n$ equals $bA/3$. In the cubic axes (9) becomes
$$P_{xx}=P_{yy}=P_{zz}=\frac{C_{11}+2C_{12}}3\,bA,\qquad P_{xy}=P_{yz}=P_{zx}=\frac{2C_{44}}3\,bA.$$
The principal value along the loop normal is $(C_{11}+2C_{12}+4C_{44})\,bA/3=$ 4.80 × 10⁵ eV. The two in the loop plane are $(C_{11}+2C_{12}-2C_{44})\,bA/3=$ 1.05 × 10⁵ eV.

**Isotropic moduli.** Equations (12) and (15) need $\mu$ and $\nu$. The model uses Voigt averages:
$$\kappa=\frac{C_{11}+2C_{12}}3,\qquad \mu=\frac{C_{11}-C_{12}+3C_{44}}5,\qquad \nu=\frac{3\kappa-2\mu}{2(3\kappa+\mu)}.$$
They give $\mu=$ 68.0 GPa and $\nu=$ 0.218.

**Far stress.** In the loop plane, at 200 nm from the centre, (12) gives $\sigma_{zz}=$ 0.326 MPa. Equation (10), integrated over the whole disc, gives 0.330 MPa. At twice the distance the dipole value is one eighth of this.

**Self-energy.** The results for the same loop are:

| Expression for $W_{\rm prism}$ | Energy (eV) |
|---|---|
| leading logarithm, $\ln(R/r_0)$ | 2052 |
| equation (15), $\ln(8R/r_0)-2$ | 2091 |
| equations (13) and (14), finite $r_0/R$ | 2072 |

Within this model, the elastic self-energy of the Frank loop is thus 2090 eV by equation (15).